# Finding an open-shell singlet energy from mixed-spin and triplet determinants

## Question

I am estimating where a carbonyl-type chromophore in a photoresist absorbs. I promote one electron from orbital $a$ to orbital $b$ and leave the two unpaired electrons with opposite spins. This determinant lies 4.0 eV above the ground state. With the spins parallel, the energy is 3.6 eV.

I took 4.0 eV for the excited singlet, since the total spin projection is zero. That is 310 nm, so I expected strong absorption at the 313 nm mercury line. But the program reports $\langle S^2\rangle=1$ for this state, which is neither 0 (singlet) nor 2 (triplet). What have I calculated, and can I get the singlet energy from these two numbers?

## Answer

You have calculated the energy of an equal mixture of a singlet and a triplet. The two numbers do fix the singlet energy, provided that both determinants use the same spatial orbitals and the same geometry.

### What the determinant contains

Let $a$ and $b$ be real, orthonormal orbitals above a closed core $|C\rangle$, whose orbitals are the same for both spins. I use atomic units, so spin is in units of $\hbar$. Write $c^\dagger_{p\sigma}$ for the operator that creates an electron of spin $\sigma$ in orbital $p$. Two determinants have one electron in each open orbital and opposite spins:

$$|1\rangle=c^\dagger_{a\uparrow}c^\dagger_{b\downarrow}|C\rangle,\qquad
|2\rangle=c^\dagger_{b\uparrow}c^\dagger_{a\downarrow}|C\rangle .$$

Yours is $|1\rangle$. The parallel-spin determinant is $|T_+\rangle=c^\dagger_{a\uparrow}c^\dagger_{b\uparrow}|C\rangle$.

To find the spin, use

$$S^2=S_-S_++S_z(S_z+1),\qquad S_+=\sum_p c^\dagger_{p\uparrow}c_{p\downarrow},\qquad S_-=S_+^\dagger .$$

The core contributes nothing to $S_+|1\rangle$, because each core orbital already holds an up electron. Orbital $a$ has no down electron to flip. Only the electron in $b$ can flip, so

$$S_+|1\rangle=|T_+\rangle .$$

Now $S_-$ can flip either open-shell electron down:

$$S_-|T_+\rangle=c^\dagger_{a\downarrow}c^\dagger_{b\uparrow}|C\rangle+c^\dagger_{a\uparrow}c^\dagger_{b\downarrow}|C\rangle=-|2\rangle+|1\rangle .$$

The minus sign comes from exchanging two creation operators to reach the order used in $|2\rangle$. Since $S_z|1\rangle=0$,

$$S^2|1\rangle=|1\rangle-|2\rangle .$$

The two determinants are orthogonal, hence $\langle1|S^2|1\rangle=1$, the value you saw.

For the other determinant, $S_+|2\rangle=c^\dagger_{b\uparrow}c^\dagger_{a\uparrow}|C\rangle=-|T_+\rangle$, and therefore $S^2|2\rangle=|2\rangle-|1\rangle$. Adding and subtracting the two results gives

$$S^2(|1\rangle+|2\rangle)=0,\qquad S^2(|1\rangle-|2\rangle)=2(|1\rangle-|2\rangle).$$

The normalized spin states are thus

$$|S\rangle=\frac{|1\rangle+|2\rangle}{\sqrt2},\qquad |T_0\rangle=\frac{|1\rangle-|2\rangle}{\sqrt2},$$

and adding them gives

$$|1\rangle=\frac{|S\rangle+|T_0\rangle}{\sqrt2}.$$

Zero spin projection does not imply zero total spin: $T_0$ is a triplet component with $S_z=0$.

Spin projection removes that component. When only spins 0 and 1 are present, the projector is $P=1-S^2/2$, which multiplies a singlet by 1 and a triplet by 0. Acting on your determinant,

$$P|1\rangle=|1\rangle-\tfrac12(|1\rangle-|2\rangle)=\tfrac12(|1\rangle+|2\rangle)=\frac{|S\rangle}{\sqrt2}.$$

### From the mixture to the singlet energy

Call the energy of your determinant $E_M$. Expanding it in spin states gives

$$E_M=\tfrac12\left(\langle S|H|S\rangle+\langle T_0|H|T_0\rangle+\langle S|H|T_0\rangle+\langle T_0|H|S\rangle\right).$$

A Hamiltonian without spin-dependent terms commutes with $S^2$. Evaluate $\langle S|S^2H|T_0\rangle$ in two ways. Acting to the left, $S^2$ gives zero. Moved past $H$ and acting to the right, it gives $2\langle S|H|T_0\rangle$. The cross terms therefore vanish.

The energy of $T_0$ must still be related to that of $T_+$, the state you computed. From above, $S_-|T_+\rangle=\sqrt2\,|T_0\rangle$. Since $H$ commutes with $S_+$,

$$\langle T_0|H|T_0\rangle=\tfrac12\langle T_+|S_+HS_-|T_+\rangle=\tfrac12\langle T_+|HS_+S_-|T_+\rangle .$$

The identity $S_+S_-=S^2-S_z^2+S_z$ gives $2-1+1=2$ on $T_+$. The two components therefore have the same energy, $E_T$, and

$$E_M=\frac{E_S+E_T}{2}\quad\Longrightarrow\quad \boxed{E_S=2E_M-E_T}.$$

The formula also holds for energies measured from the ground state. Subtracting $E_0$ from $E_M$ and $E_T$ lowers the right side by $2E_0-E_0=E_0$, as it should. For your values,

$$E_S=2(4.0)-3.6=4.4\ \text{eV}.$$

This corresponds to 282 nm, compared with 310 nm for the mixture.

### Why the singlet lies higher

Let $h_a$ and $h_b$ be the one-electron energies including the field of the core, $E_C$ the core energy, and $J$ the Coulomb repulsion between the densities of $a$ and $b$. Electrons of opposite spin have no exchange term with each other, while parallel spins do:

$$E_M=E_C+h_a+h_b+J,\qquad E_T=E_C+h_a+h_b+J-K.$$

Exchange with the core is the same in both cases, because the core has identical up and down orbitals. Here

$$K=\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'
=\frac1{2\pi^2}\int\frac{|\tilde\rho(\mathbf k)|^2}{k^2}\,d^3k\ge0,$$

with $\rho=ab$ and $\tilde\rho$ its Fourier transform. Inserting $E_M=E_T+K$ into the projection formula gives

$$E_S=E_T+2K=E_M+K.$$

Your numbers give $K=4.0-3.6=0.4$ eV and a singlet-triplet gap of 0.8 eV. The difference you computed is half the gap. If $a$ and $b$ occupy separate regions, $\rho$ and $K$ tend to zero and the three energies merge. In that limit, taking the mixture for the singlet costs little energy, even though its spin is still wrong.

### What it does to the 313 nm estimate

A 313 nm photon has an energy of 3.961 eV. Suppose the band is a Gaussian with standard deviation 0.20 eV, a value chosen for illustration. Keeping width and peak height fixed, the absorption relative to the peak is

$$\exp\left[-\frac{(3.961-4.0)^2}{2(0.20)^2}\right]=0.98
\quad\text{or}\quad
\exp\left[-\frac{(3.961-4.4)^2}{2(0.20)^2}\right]=0.09 .$$

Using 4.0 eV would overestimate absorption at this line by a factor of about 11 within this band model. The factor depends strongly on the width and on the Gaussian tail. The energy formula gives the vertical excitation energy, not the strength of the band. For an $n\to\pi^*$ excitation, strong absorption should not be expected even at the peak: in planar formaldehyde, symmetry makes the electronic transition dipole zero.

### A check on a real carbonyl group

Formaldehyde is the smallest molecule with this chromophore. I treated its excitation from the oxygen lone pair $n$ to the antibonding $\pi^*$ orbital by Hartree-Fock in the 6-31G* basis, at a C=O length of 1.21 angstrom. With the orbitals of the restricted triplet used for both determinants, the mixture lies at 3.026 eV and the triplet at 2.813 eV. Projection gives

$$2(3.026)-2.813=3.239\ \text{eV},$$

or 3.240 eV from the unrounded energies. Diagonalizing the Hamiltonian for two electrons in these two orbitals, above the same core, also gives 3.240 eV. The exchange integral, evaluated separately, is 0.214 eV, half the gap to the printed precision.

The projected state is an eigenstate in this small space because symmetry forbids its coupling to the closed-shell configurations. In general, projection gives the energy of one spin-pure configuration, and other singlets can still mix with it. Distortion can allow a coupling to the ground configuration. If it were 0.30 eV, a value chosen only for illustration, your excitation energy would change to

$$\sqrt{4.4^2+4(0.30)^2}=4.44\ \text{eV}.$$

With orbitals optimized for the closed-shell ground state by Hartree-Fock, this particular coupling vanishes at any geometry (Brillouin's theorem). The two-state estimate also omits all other configurations. They can lower the ground state as well as the excited one, so their net effect on the excitation energy can have either sign.

### When the orbitals are not shared

If the two determinants were optimized separately, the derivation no longer applies as it stands. Suppose first that the mixed state still contains only spins 0 and 1, with triplet weight $w$. Then $\langle S^2\rangle=2w$, and because the cross terms vanish,

$$E_M=(1-w)E_S+wE_T,\qquad E_S=\frac{E_M-wE_T}{1-w},\qquad w=\frac{\langle S^2\rangle}{2}.$$

Here $E_T$ is the energy of the triplet component inside the mixture, which need not equal that of a separately optimized triplet. For $w=1/2$ the earlier formula returns; for $w=0$ the state is already a singlet. As $w$ approaches 1, the division magnifies errors without limit. Using the equal-weight formula regardless gives an error

$$2E_M-E_T-E_S=(1-2w)(E_S-E_T).$$

I tested this with four electrons in three orbitals and random interaction integrals, where a spin of 2 is impossible. Rotating the up-spin orbitals gave $\langle S^2\rangle=0.92$. The weighted formula reproduced the projected energy, while the equal-weight one missed it by more than $10^{-3}$ hartree.

In formaldehyde, separate relaxation lowers the mixture to 2.669 eV and the triplet to 2.574 eV. The equal-weight formula then gives 2.765 eV, 0.48 eV below the common-orbital value. The mixed state has $\langle S^2\rangle=1.032$. If the excess over 1 were all extra triplet, the weighted formula with your energies would change 4.40 eV to 4.43 eV. But unlike the four-electron model, the relaxed formaldehyde state can also contain spins of 2 and higher. A spin of 2 contributes 6 to $\langle S^2\rangle$ per unit weight, so about half a percent of it is enough to explain the excess, and $w=\langle S^2\rangle/2$ should not be relied on here. Nor does a value of $\langle S^2\rangle$ near 1 show that orbital relaxation is unimportant: it moved the equal-weight result by 0.48 eV.

If your energies come from a density functional, there is a further reservation. The functional's energy for a determinant is not the expectation value of $H$ in that determinant, so the formula becomes an approximation even with common orbitals.

### How far to trust 4.4 eV for a resist

Aliphatic ketone groups, as in the deep-ultraviolet resist poly(methyl isopropenyl ketone), have a weak $n\to\pi^*$ band roughly near 280 nm. Your projected energy falls in that region, but a gap of 0.8 eV is large for this type of excitation. In formaldehyde, EOM-CCSD in the same basis places the singlet at 4.10 eV and the triplet at 3.67 eV, a gap of 0.43 eV. With your mixed energy held at 4.0 eV, such a gap would put the singlet near 4.2 eV. I would therefore check that both determinants have the same open orbitals and geometry.

The level of theory matters more than the last digit of the projection. The EOM-CCSD singlet lies 0.86 eV above the common-orbital Hartree-Fock result and 1.34 eV above the one from relaxed energies. These differences combine electron correlation with different treatments of orbital relaxation. EOM-CCSD itself omits triple excitations, and the basis is small. If your inputs were common-orbital Hartree-Fock energies and the same 0.86 eV shift applied, the predicted wavelength would move from 282 to 236 nm. Do not add this shift to energies that already include correlation.

The calculation also assumes vertical absorption, with the nuclei fixed. Real chromophores relax after excitation. In a scan of formaldehyde with 0.06 angstrom steps and all other coordinates fixed, the projected Hartree-Fock singlet was lowest at 1.33 angstrom, 0.55 eV below its value at 1.21 angstrom. A relaxed triplet energy, such as one inferred from phosphorescence, should therefore not be combined with a vertical mixed energy. If that triplet value is too low by $d$, the projected singlet comes out too high by $d$.

Input errors follow from

$$\delta E_S=2\,\delta E_M-\delta E_T.$$

An error of 0.10 eV in the mixed energy alone becomes 0.20 eV in the singlet. An equal error in both inputs passes through unchanged.

Temperature does not create the mixture. At 298 K, with $k_BT=0.0257$ eV, the equilibrium population of the singlet relative to all three triplet components is $\tfrac13e^{-0.8/k_BT}$, about $10^{-14}$. The equal weights in your determinant come from its spin structure. I have not estimated the effects of the polymer surroundings or the full vibrational band shape, so 4.4 eV is the projected energy for your inputs, not a prediction of the resist's measured peak. The numerical output below lists the values used here.

## Calculated quantities

```
MODEL EXAMPLE
mixed determinant energy: 4.00 eV
triplet energy: 3.60 eV
projected singlet energy: 4.40 eV
exchange integral K: 0.40 eV
singlet-triplet gap: 0.80 eV
mixed energy as wavelength: 310.0 nm
singlet energy as wavelength: 281.8 nm
exposure line: 313 nm
exposure photon energy: 3.961 eV
chosen Gaussian standard deviation: 0.20 eV
line absorption / peak, mixed energy: 0.981
line absorption / peak, singlet energy: 0.090
absorption overestimate factor: 10.9
RANDOM-INTEGRAL MODEL
common orbitals <S^2>: 1.0000
common orbitals singlet weight: 0.5000
polarized orbitals <S^2>: 0.9198
FORMALDEHYDE, HF/6-31G*, n to pi*, vertical
C=O length: 1.21 angstrom
mixed, common orbitals: 3.026 eV
triplet, common orbitals: 2.813 eV
projected singlet, common orbitals: 3.240 eV
singlet by diagonalization: 3.240 eV
exchange integral K: 0.214 eV
mixed, relaxed: 2.669 eV
triplet, relaxed: 2.574 eV
singlet from relaxed energies: 2.765 eV
relaxed mixed <S^2>: 1.0324
EOM-CCSD singlet, same basis: 4.103 eV
EOM-CCSD triplet, same basis: 3.674 eV
SIZES OF NEGLECTED EFFECTS
EOM-CCSD minus projected HF singlet: +0.862 eV
model wavelength if shifted by that amount: 235.6 nm
relaxed minus common-orbital singlet: -0.476 eV
model shift from relaxed <S^2>: +0.027 eV
C=O length at lowest scan point: 1.33 angstrom
singlet lowering at that point: 0.553 eV
chosen error in mixed energy: 0.10 eV
resulting singlet error: 0.20 eV
chosen coupling to ground: 0.30 eV
excitation shift from coupling: +0.041 eV
temperature: 298 K
thermal energy: 0.0257 eV
equilibrium singlet/triplet population: 9.8e-15
```
